# Wang and Weinbaum functions for H2: binding and ionic coefficient: verification in Python

```python
"""
Wang and Weinbaum functions for H2, in Rydberg units (energy Ry, length a0).
  a, b      normalized 1s Slater functions of exponent zeta on nuclei A, B
  covalent  a(1)b(2) + b(1)a(2)       ionic  a(1)a(2) + b(1)b(2)
  Wang      covalent, zeta optimized
  Weinbaum  covalent + lam * ionic, zeta and lam optimized
Result under test: well depths near 3.78 eV (Wang) and 4.02 eV (Weinbaum),
against about 4.75 eV for the full problem, and the course of lam with R:
exponential decay at large R, a maximum, a zero, and the limit -1 at R = 0.
Closed-form integrals are checked against Gaussian expansions of the Slater
functions and a Hamiltonian built in the full two-electron product space.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.optimize import brentq, minimize_scalar
from scipy.special import exp1
from pyscf import cc, fci, gto, scf

RY_EV = constants.physical_constants["Rydberg constant times hc in eV"][0]


def integrals(w):
    """Integrals for zeta = 1 and separation w, with bare 1/r operators."""
    S = np.exp(-w) * (1 + w + w**2 / 3)
    j = 1 / w - np.exp(-2 * w) * (1 + 1 / w)
    k = np.exp(-w) * (1 + w)
    J = 1 / w - np.exp(-2 * w) * (1 / w + 11 / 8 + 3 * w / 4 + w**2 / 6)
    L = (np.exp(-w) * (w + 1 / 8 + 5 / (16 * w))
         - np.exp(-3 * w) * (1 / 8 + 5 / (16 * w)))
    S_minus = np.exp(w) * (1 - w + w**2 / 3)
    bracket = (S**2 * (np.euler_gamma + np.log(w))
               - S_minus**2 * exp1(4 * w) + 2 * S * S_minus * exp1(2 * w))
    K = (np.exp(-2 * w) * (25 / 8 - 23 * w / 4 - 3 * w**2 - w**3 / 3)
         + 6 * bracket / w) / 5
    return S, j, k, J, K, L


def matrices(zeta, R):
    """Hamiltonian, overlap and kinetic matrices, order covalent, ionic.

    All three are half the matrix elements of the unnormalized functions.
    """
    S, j, k, J, K, L = integrals(zeta * R)
    t_aa, t_ab = zeta**2, zeta**2 * (2 * k - S)
    h_aa = t_aa - 2 * zeta * (1 + j)
    h_ab = t_ab - 4 * zeta * k
    M = 1 + S**2
    N = np.array([[M, 2 * S], [2 * S, M]])

    def one_body(x_aa, x_ab):
        same = 2 * x_aa + 2 * S * x_ab
        cross = 2 * (S * x_aa + x_ab)
        return np.array([[same, cross], [cross, same]])

    repulsion = 2 * zeta * np.array([[J + K, 2 * L], [2 * L, 5 / 8 + K]])
    H = one_body(h_aa, h_ab) + repulsion + 2 / R * N
    return H, N, one_body(t_aa, t_ab)


def covalent_energy(zeta, R):
    H, N, _ = matrices(zeta, R)
    return H[0, 0] / N[0, 0]


def mixed_state(zeta, R):
    H, N, _ = matrices(zeta, R)
    values, vectors = eigh(H, N)
    return values[0], vectors[1, 0] / vectors[0, 0]


def mixed_energy(zeta, R):
    return mixed_state(zeta, R)[0]


def best_zeta(energy, R):
    return minimize_scalar(lambda z: energy(z, R), bounds=(0.7, 2.2),
                           method="bounded", options={"xatol": 1e-9}).x


def equilibrium(energy, fixed_zeta=None):
    def zeta_at(R):
        return best_zeta(energy, R) if fixed_zeta is None else fixed_zeta
    R = minimize_scalar(lambda x: energy(zeta_at(x), x), bounds=(0.9, 2.5),
                        method="bounded", options={"xatol": 1e-8}).x
    zeta = zeta_at(R)
    return R, zeta, energy(zeta, R)


def lam_at(R):
    return mixed_state(best_zeta(mixed_energy, R), R)[1]


# --- Independent road 1: Slater functions as sums of many Gaussians ---------
def product_space(zeta, R):
    s = np.exp(-4.2 + 0.6 * np.arange(28))
    coefficient = s**-0.5 * np.exp(-1 / (4 * s)) / s**0.75
    shell = [0] + [[float(zeta**2 * e), float(c)]
                   for e, c in zip(s, coefficient)]
    mol = gto.M(atom=[["H", (0, 0, 0)], ["H", (0, 0, R)]],
                basis={"H": [shell]}, unit="Bohr", verbose=0)
    overlap = mol.intor("int1e_ovlp")
    h = 2 * (mol.intor("int1e_kin") + mol.intor("int1e_nuc"))
    eri = mol.intor("int2e").reshape(2, 2, 2, 2)
    N4 = np.kron(overlap, overlap)
    H4 = (np.kron(h, overlap) + np.kron(overlap, h) + 2 / R * N4
          + 2 * eri.transpose(0, 2, 1, 3).reshape(4, 4))
    cov = np.array([0.0, 1.0, 1.0, 0.0])
    values, vectors = eigh(H4, N4)
    ground = vectors[:, 0]
    return (cov @ H4 @ cov / (cov @ N4 @ cov), values[0],
            ground[0] / ground[1], overlap[0, 1], eri / zeta)


worst_energy = worst_integral = 0.0
for zeta, R in [(1.0, 1.64), (1.19, 1.43), (1.05, 3.0), (1.5, 0.5)]:
    e_cov, e_mix, lam_num, S_num, eri = product_space(zeta, R)
    S, j, k, J, K, L = integrals(zeta * R)
    e_formula, lam_formula = mixed_state(zeta, R)
    worst_energy = max(worst_energy, abs(e_cov - covalent_energy(zeta, R)),
                       abs(e_mix - e_formula))
    worst_integral = max(worst_integral, abs(S - S_num),
                         abs(J - eri[0, 0, 1, 1]), abs(K - eri[0, 1, 0, 1]),
                         abs(L - eri[0, 0, 0, 1]),
                         abs(5 / 8 - eri[0, 0, 0, 0]))
    assert abs(lam_num - lam_formula) < 2e-5
# The finite Gaussian expansion limits the agreement.
assert worst_energy < 3e-6 and worst_integral < 3e-6


# --- Independent road 2: exchange integral from the Neumann expansion -------
def exchange_neumann(w):
    def log_part(x):
        return 0.5 * np.log((x + 1) / (x - 1))

    def p2(x):
        return 1.5 * x * x - 0.5

    channels = [
        (1, lambda x: 2 * x * x - 2 / 3, lambda x: 1.0, log_part),
        (5, lambda x: -4 / 15, p2, lambda x: p2(x) * log_part(x) - 1.5 * x)]
    total = 0.0
    for weight, A, P, Q in channels:
        def inner(x):
            return quad(lambda y: A(y) * P(y) * np.exp(-w * y), 1, x)[0]
        total += 2 * weight * quad(
            lambda x: A(x) * Q(x) * np.exp(-w * x) * inner(x),
            1, 1 + 30 / w, limit=200)[0]
    return w**5 / 8 * total


for w in (0.8, 1.7, 3.0):
    assert abs(exchange_neumann(w) - integrals(w)[4]) < 1e-7

# --- Equilibrium results ----------------------------------------------------
results = {
    "covalent, zeta=1": equilibrium(covalent_energy, 1.0),
    "cov+ionic, zeta=1": equilibrium(mixed_energy, 1.0),
    "Wang": equilibrium(covalent_energy),
    "Weinbaum": equilibrium(mixed_energy)}
depth = {name: (-2 - r[2]) * RY_EV for name, r in results.items()}
assert abs(depth["Wang"] - 3.78) < 0.01
assert abs(depth["Weinbaum"] - 4.02) < 0.01
gain_fixed = depth["cov+ionic, zeta=1"] - depth["covalent, zeta=1"]
gain_scaled = depth["Weinbaum"] - depth["Wang"]
assert gain_scaled > gain_fixed > 0


# Wang minimum again, from the scaled energy -V^2/(4T) as a function of w only
def scaled_parts(w):
    H, N, T = matrices(1.0, w)
    kinetic = T[0, 0] / N[0, 0]
    return kinetic, H[0, 0] / N[0, 0] - kinetic


def scaled_minimum(w):
    kinetic, potential = scaled_parts(w)
    return -potential**2 / (4 * kinetic)


w_wang = minimize_scalar(scaled_minimum, bounds=(1.0, 3.0), method="bounded",
                         options={"xatol": 1e-9}).x
T_wang, V_wang = scaled_parts(w_wang)
assert abs(scaled_minimum(w_wang) - results["Wang"][2]) < 1e-9
assert abs(-V_wang / (2 * T_wang) - results["Wang"][1]) < 1e-5

# Virial relation for the Weinbaum function
R_e, zeta_e, E_e = results["Weinbaum"]
lam_e = mixed_state(zeta_e, R_e)[1]
H_e, N_e, T_e = matrices(zeta_e, R_e)
state = np.array([1.0, lam_e])
norm = state @ N_e @ state
kinetic_e = state @ T_e @ state / norm
assert abs(kinetic_e + E_e) < 1e-5

# Measures of ionic character at the Weinbaum minimum
projection = (N_e @ state)**2 / (np.diag(N_e) * norm)
cc_weight = lam_e * (N_e @ state)[1] / norm
assert projection[0] > 0.9 and projection[1] > 0.9


# --- Ionic coefficient along R ----------------------------------------------
def lam_asymptotic(R):
    return np.exp(-R) * (7 / 2 - 5 / (4 * R)) / (5 / 4 - 2 / R)


for R in (10.0, 12.0):
    assert abs(lam_at(R) / lam_asymptotic(R) - 1) < 1e-3
lam_short = lam_at(0.05)
assert -1 < lam_short < -0.85 and lam_short < lam_at(0.1)
R_zero = brentq(lam_at, 0.05, 1.0, xtol=1e-8)
E_wang_zero = covalent_energy(best_zeta(covalent_energy, R_zero), R_zero)
E_wein_zero = mixed_energy(best_zeta(mixed_energy, R_zero), R_zero)
assert abs(E_wang_zero - E_wein_zero) < 1e-8
R_max = minimize_scalar(lambda R: -lam_at(R), bounds=(0.4, 2.5),
                        method="bounded", options={"xatol": 1e-5}).x
lam_max = lam_at(R_max)
assert lam_max > lam_e and lam_max > lam_at(0.4) and lam_max > lam_at(2.5)

# --- Near-exact well depth at R = 1.4 a0 ------------------------------------
R_ref = 1.4
hf, corr = {}, {}
for cardinal, basis in ((3, "cc-pvtz"), (4, "cc-pvqz")):
    mol = gto.M(atom=[["H", (0, 0, 0)], ["H", (0, 0, R_ref)]], basis=basis,
                unit="Bohr", verbose=0)
    mf = scf.RHF(mol)
    mf.conv_tol = 1e-11
    hf[cardinal] = 2 * mf.kernel()
    solver = cc.CCSD(mf)
    solver.conv_tol = 1e-9
    solver.kernel()
    corr[cardinal] = 2 * solver.e_corr
    if cardinal == 3:
        full_ci = 2 * fci.FCI(mf).kernel()[0]
        assert abs(full_ci - hf[3] - corr[3]) < 1e-6
# The cc-pVQZ Hartree-Fock energy is about 0.0003 Ry too high, and the
# extrapolated correlation energy is too low by a similar amount. The two
# errors nearly cancel in the sum, which is more accurate than either part.
corr_limit = (64 * corr[4] - 27 * corr[3]) / (64 - 27)
E_ref = hf[4] + corr_limit
depth_ref = (-2 - E_ref) * RY_EV
assert abs(depth_ref - 4.75) < 0.02
assert E_ref < E_e < results["Wang"][2]

# --- Output -----------------------------------------------------------------
print(f"1 Ry = {RY_EV:.6f} eV")
print("Minima: R_e (a0), zeta (1/a0), E (Ry), D_e (eV)")
for name, (R, zeta, E) in results.items():
    print(f"  {name:18s} {R:.4f} {zeta:.4f} {E:.6f} {depth[name]:.3f}")
print(f"Ionic gain in D_e, zeta=1: {gain_fixed:.3f} eV")
print(f"Ionic gain in D_e, zeta optimized: {gain_scaled:.3f} eV")
print(f"Wang: w = {w_wang:.4f}, T(w) = {T_wang:.5f}, V(w) = {V_wang:.5f}"
      " (Ry at zeta=1)")
print("At the Weinbaum minimum (integrals dimensionless):")
print(f"  w = {zeta_e * R_e:.5f}")
for label, value in zip("SjkJKL", integrals(zeta_e * R_e)):
    print(f"  {label} = {value:.6f}")
print(f"  M = {N_e[0, 0]:.6f}, N_ci = {N_e[0, 1]:.6f}")
print(f"  H_cc = {H_e[0, 0]:.6f} Ry, H_ii = {H_e[1, 1]:.6f} Ry")
print(f"  H_ci = {H_e[0, 1]:.6f} Ry")
print(f"  lambda = {lam_e:.4f}, kinetic energy = {kinetic_e:.5f} Ry")
print(f"  overlap of covalent and ionic = {N_e[0, 1] / N_e[0, 0]:.4f}")
print(f"  squared projection on covalent = {projection[0]:.4f}")
print(f"  squared projection on ionic = {projection[1]:.4f}")
print(f"  Chirgwin-Coulson ionic weight = {cc_weight:.4f}")
print("Weinbaum along R: R (a0), zeta (1/a0), lambda, overlap, -2-E (Ry)")
for R in (0.3, 0.5, 0.8, 1.0, 1.2, 1.4, 1.7, 2.0, 2.5, 3.0, 4.0, 6.0, 8.0):
    zeta = best_zeta(mixed_energy, R)
    E, lam = mixed_state(zeta, R)
    N = matrices(zeta, R)[1]
    print(f"  {R:.1f} {zeta:.4f} {lam:+.5f} {N[0, 1] / N[0, 0]:.4f}"
          f" {-2 - E:+.5f}")
print(f"Maximum of lambda: {lam_max:.4f} at R = {R_max:.3f} a0")
print(f"Zero of lambda: R = {R_zero:.4f} a0")
print(f"lambda at R = 0.05 a0: {lam_short:.4f}")
print(f"R = 10 a0: lambda = {lam_at(10.0):.5e},"
      f" asymptotic = {lam_asymptotic(10.0):.5e}")
print(f"Reference, R = {R_ref} a0: HF (cc-pVQZ) = {hf[4]:.5f} Ry")
print(f"  correlation TZ, QZ, extrapolated = {corr[3]:.5f}, {corr[4]:.5f},"
      f" {corr_limit:.5f} Ry")
print(f"  E = {E_ref:.5f} Ry, D_e = {depth_ref:.3f} eV")
print(f"Largest energy deviation from Gaussian road: {worst_energy:.1e} Ry")
print(f"Largest integral deviation: {worst_integral:.1e}")
print("success")
```

Running it gives:

```
1 Ry = 13.605693 eV
Minima: R_e (a0), zeta (1/a0), E (Ry), D_e (eV)
  covalent, zeta=1   1.6425 1.0000 -2.231941 3.156
  cov+ionic, zeta=1  1.6680 1.0000 -2.237301 3.229
  Wang               1.4140 1.1661 -2.278166 3.785
  Weinbaum           1.4304 1.1938 -2.295874 4.026
Ionic gain in D_e, zeta=1: 0.073 eV
Ionic gain in D_e, zeta optimized: 0.241 eV
Wang: w = 1.6489, T(w) = 1.67530, V(w) = -3.90723 (Ry at zeta=1)
At the Weinbaum minimum (integrals dimensionless):
  w = 1.70762
  S = 0.667102
  j = 0.533494
  k = 0.490883
  J = 0.463099
  K = 0.245815
  L = 0.363591
  M = 1.445025, N_ci = 1.334203
  H_cc = -3.288523 Ry, H_ii = -2.901973 Ry
  H_ci = -3.173085 Ry
  lambda = 0.2645, kinetic energy = 2.29587 Ry
  overlap of covalent and ionic = 0.9233
  squared projection on covalent = 0.9934
  squared projection on ionic = 0.9053
  Chirgwin-Coulson ionic weight = 0.2016
Weinbaum along R: R (a0), zeta (1/a0), lambda, overlap, -2-E (Ry)
  0.3 1.5866 -0.25022 0.9993 -3.32390
  0.5 1.4949 +0.03129 0.9961 -1.02233
  0.8 1.3739 +0.19875 0.9836 -0.02625
  1.0 1.3067 +0.24210 0.9695 +0.18733
  1.2 1.2493 +0.26062 0.9506 +0.27234
  1.4 1.2005 +0.26473 0.9272 +0.29555
  1.7 1.1411 +0.25513 0.8843 +0.27775
  2.0 1.0954 +0.23466 0.8325 +0.23542
  2.5 1.0437 +0.18926 0.7288 +0.15747
  3.0 1.0151 +0.14072 0.6090 +0.09391
  4.0 0.9981 +0.06341 0.3671 +0.02556
  6.0 0.9995 +0.00875 0.0942 +0.00109
  8.0 1.0000 +0.00112 0.0204 +0.00004
Maximum of lambda: 0.2648 at R = 1.377 a0
Zero of lambda: R = 0.4682 a0
lambda at R = 0.05 a0: -0.9429
R = 10 a0: lambda = 1.45920e-04, asymptotic = 1.45928e-04
Reference, R = 1.4 a0: HF (cc-pVQZ) = -2.26692 Ry
  correlation TZ, QZ, extrapolated = -0.07875, -0.08067, -0.08208 Ry
  E = -2.34900 Ry, D_e = 4.748 eV
Largest energy deviation from Gaussian road: 7.5e-07 Ry
Largest integral deviation: 1.1e-06
success
```
